# Margin comments on Maxwell's thermal creep

**The line under comment.** A gas whose temperature varies along a wall slides over that wall with the velocity

$$u=\frac{\kappa_{\rm tr}}{5p}\,\frac{dT}{dx}=\frac34\,\frac{\mu}{\rho T}\,\frac{dT}{dx}.$$

Here $p$ is the pressure, $\rho$ the mass density, $\mu$ the viscosity and $\kappa_{\rm tr}$ the part of the thermal conductivity that belongs to translational energy. For $dT/dx>0$ the velocity is positive, so the gas creeps from cold to hot. The comments below supply the steps behind the factor and the sign, and follow one attempt that loses the sign.

## Comment 1. Axes, symbols and premises

The wall is the plane $y=0$ and is at rest. The gas fills $y>0$, and $x$ runs along the wall. $T$ is the temperature of the gas next to the wall, and $p$ does not vary along $x$.

A molecule of mass $m$ has velocity $\mathbf v=u\,\hat{\mathbf x}+\mathbf c$. With $v_0=\sqrt{2kT/m}$, where $k$ is Boltzmann's constant, the scaled velocity is $\mathbf C=\mathbf c/v_0$. Brackets $\langle\cdot\rangle$ denote the integral over $\mathbf C$ with the weight $\pi^{-3/2}e^{-C^2}$. A subscript "in" restricts it to $C_y<0$, the molecules on their way to the wall.

Four premises carry the derivation:

1. Incoming molecules have, right up to the wall, the velocity distribution of the gas farther out. This is Maxwell's assumption.
2. A fraction $\sigma$ of them, with $0<\sigma\le 1$, leaves diffusely, with a Maxwellian distribution centred on the wall's velocity. The rest is reflected specularly.
3. The molecules collide elastically as Maxwell molecules, with a repulsive force proportional to $r^{-5}$, and keep their internal energy in collisions.
4. Terms of first order in $u/v_0$ and in the gradients are kept.

## Comment 2. Where the factor $C^2-\tfrac52$ comes from

At uniform pressure the local Maxwellian is

$$f_0=\frac{p}{kT}\left(\frac{m}{2\pi kT}\right)^{3/2}e^{-mc^2/2kT}.$$

The prefactor varies as $T^{-5/2}$, because the density falls as the temperature rises. Differentiation gives

$$c_x\frac{\partial f_0}{\partial x}=f_0\,v_0C_x\left(C^2-\tfrac52\right)\frac1T\frac{dT}{dx}.$$

In a steady state, collisions must balance this streaming term. For Maxwell molecules $C_x(C^2-\tfrac52)$ is an eigenfunction of the linearised collision operator, with decay rate $\nu_q=2p/(3\mu)$. The distribution is therefore

$$f=f_0\left[1+A\,C_x\left(C^2-\tfrac52\right)\right],\qquad A=-\frac{v_0}{\nu_q}\,\frac1T\frac{dT}{dx}.$$

The minus sign in $A$ is the first of the two signs on which the direction depends. If $T$ rises with $x$, then $A<0$: fast molecules, with $C^2>\tfrac52$, lean towards the cold side, and slow ones lean towards the hot side.

## Comment 3. The correction carries heat but no drift

The mean of $C_x$ over the correction is proportional to

$$\left\langle C_x^2\left(C^2-\tfrac52\right)\right\rangle=0 .$$

The lean of the fast molecules and that of the slow ones cancel in the momentum of the gas, so $u$ is the full mass velocity. Energy does not cancel. The translational heat flux is

$$q=\tfrac12\rho v_0^3A\left\langle C_x^2\,C^2\left(C^2-\tfrac52\right)\right\rangle=\tfrac58\rho v_0^3A=\tfrac54\,p\,v_0A,$$

where $p=\rho v_0^2/2$ was used. Inserting $A$ and comparing with $q=-\kappa_{\rm tr}\,dT/dx$ gives

$$\kappa_{\rm tr}=\frac{15}{4}\,\frac km\,\mu .$$

## Comment 4. Why the wall nevertheless receives momentum

The wall does not sample the gas evenly. Molecules reach it at a rate proportional to $|C_y|$, which favours the fast ones. The correction therefore brings to unit area in unit time the tangential momentum

$$G_T=\rho v_0^2A\left\langle C_x^2|C_y|\left(C^2-\tfrac52\right)\right\rangle_{\rm in}.$$

Let $z=C$ be the scaled speed and $t=|C_y|/C$. Averaged over the azimuth about the $y$ axis, $C_x^2$ becomes $z^2(1-t^2)/2$. Then

$$\left\langle C_x^2|C_y|\left(C^2-\tfrac52\right)\right\rangle_{\rm in}=\frac{2}{\sqrt\pi}\int_0^1\frac{t(1-t^2)}{2}\,dt\int_0^\infty z^5\left(z^2-\tfrac52\right)e^{-z^2}dz=\frac{2}{\sqrt\pi}\cdot\frac18\cdot\frac12=\frac{1}{8\sqrt\pi}.$$

The vanishing average of Comment 3 has $z^4$ in place of $z^5$. The one extra power of the speed tips the balance: in the speed integral above, the range $z^2>\tfrac52$ contributes 2.21 times as much, in magnitude, as the range below it.

The drift brings its own share. The number of molecules striking unit area in unit time is $nv_0/(2\sqrt\pi)$, with $n=\rho/m$, and each carries the mean drift momentum $mu$. So

$$G_T=\frac{\rho v_0^2A}{8\sqrt\pi},\qquad G_u=\frac{\rho v_0u}{2\sqrt\pi}.$$

A heated surface may also send heat into the gas along $y$. The matching correction, proportional to $C_y(C^2-\tfrac52)$, is even in $C_x$. Multiplied by $C_x|C_y|$ it integrates to zero, so to first order it leaves the tangential balance unchanged.

## Comment 5. An attempt that is wrong

> **Wrong: the following argument reaches the wrong direction.**
>
> Let the gas be free of shear. Molecules from the hot side arrive faster than those from the cold side, so the heat flow brings the momentum $G_T$ to the wall region, and this momentum points from hot to cold. The gas at the wall takes it up and drifts with it. Its drift must therefore account for the momentum supplied:
>
> $$G_u=G_T,\qquad\text{that is}\qquad \frac{\rho v_0u}{2\sqrt\pi}=\frac{\rho v_0^2A}{8\sqrt\pi}.\qquad\text{(wrong)}$$
>
> Hence
>
> $$u=\frac{v_0A}{4}=\frac{q}{5p}=-\frac34\,\frac{\mu}{\rho T}\,\frac{dT}{dx}.\qquad\text{(wrong)}$$
>
> The gas creeps from hot to cold, along with the heat.

The coefficient has the right magnitude and the right dimensions. A check of units or of the factor $\tfrac34$ therefore does not expose the mistake.

## Comment 6. The symptom

Put the wrong velocity back into the momentum balance of the wall. The incoming molecules bring $G_u+G_T$. The specular fraction carries $(1-\sigma)(G_u+G_T)$ away again, and the diffuse fraction carries away nothing on average. The wall keeps

$$\sigma\,(G_u+G_T).$$

With $G_u=G_T$ this is $2\sigma G_T$, which differs from zero whenever there is a temperature gradient. Yet a gas free of shear passes no tangential momentum down to the wall. The wall would be pushed steadily towards the cold side by a gas that has no steady supply of that momentum.

The same mismatch shows that the wrong state cannot last. While the wall gains $2\sigma G_T$, the gas beside it gains $-2\sigma G_T$ in unit time. For $dT/dx>0$ we have $G_T<0$, so the gas is accelerated towards the hot side, against the drift which the attempt assigns to it.

## Comment 7. The faulty line

The faulty line is $G_u=G_T$. The sentence before it is at fault in the same way: it credits the gas with momentum that the gas hands over to the wall.

$G_T$ and $G_u$ are two parts of one delivery, made by the same incoming molecules to the same wall. Without shear their sum has to vanish:

$$G_u+G_T=0 .$$

The start of the motion shows the roles of the two bodies. Suppose that at some instant the gas is at rest and free of shear while the temperature gradient is present. Then $G_u=0$, and the wall receives $\sigma G_T$, a push towards the cold side. By Newton's third law the gas receives $-\sigma G_T$, a push towards the hot side. The fast molecules from the hot side do strike the wall harder, as the attempt says. It is the wall that they push towards the cold, and the gas recoils.

As the gas gathers speed towards the hot side, $G_u$ grows with the sign opposite to $G_T$. The push ends when the two cancel.

## Comment 8. The mended derivation, with shear and with any $\sigma$

Let the gas also carry a shear stress $\tau=\mu\,du/dy$. Counted this way, $\tau$ is the $x$ momentum that passes through unit area towards the wall in unit time.

The shear adds to $f/f_0$ a correction proportional to $C_xC_y$. Its contribution to the momentum flux is even in $C_y$, so the incoming half of the molecules carries half of the stress. The full delivery is

$$G=\frac{\tau}{2}+\frac{\rho v_0u}{2\sqrt\pi}+\frac{\rho v_0^2A}{8\sqrt\pi}.$$

The wall keeps $\sigma G$, and in a steady state this equals what the gas passes down:

$$\sigma G=\tau .$$

Solving for the velocity of the gas at the wall gives

$$u=\frac{2-\sigma}{\sigma}\,\frac{\sqrt\pi\,\mu}{\rho v_0}\,\frac{du}{dy}-\frac{v_0A}{4}.$$

The first term is the slip caused by shear, and it depends on $\sigma$. The second is the thermal creep, and it does not. The reason can be read off from $\sigma G=\tau$: for $\tau=0$ the factor $\sigma$ multiplies a bracket that must vanish by itself. A smaller $\sigma$ weakens the push on the gas and the drag on the gas in the same ratio.

For a gas free of shear, the remaining steps are

$$u=-\frac{v_0A}{4}=-\frac{q}{5p}=\frac{\kappa_{\rm tr}}{5p}\,\frac{dT}{dx}.$$

With $\kappa_{\rm tr}=\tfrac{15}{4}(k/m)\mu$ and $p=\rho kT/m$ this becomes

$$u=\frac34\,\frac{\mu}{\rho T}\,\frac{dT}{dx}.$$

Two minus signs meet here. One says that heat flows from hot to cold, the other that creep runs against the heat flux. The wrong attempt keeps the first and loses the second.

## Comment 9. Why the translational conductivity appears

A molecule such as CO2 also transports internal energy. Let $\varepsilon$ be that energy in units of $kT$ and $\bar\varepsilon$ its equilibrium mean. The temperature gradient then adds to $f/f_0$ a term proportional to $C_x(\varepsilon-\bar\varepsilon)$.

This term carries heat from hot to cold. Summed over the internal states at fixed $\mathbf C$, however, it gives zero, because $\varepsilon-\bar\varepsilon$ has zero mean. It brings no tangential momentum to the wall. If the total conductivity were inserted in place of $\kappa_{\rm tr}$, the internal heat flux would be counted as though it pushed on the wall, and the creep velocity would come out too large.

## Comment 10. The size of the error over a heated cantilever

Take a microfabricated cantilever in CO2 at 10000 Pa. The molecular mass is 44.01 amu. The gas is a model with the premises of Comment 1 and an assumed viscosity of 2 × 10⁻⁵ Pa s, taken as uniform. The gas temperature next to the surface is assumed to rise linearly from 300 K at the clamped end to 500 K at the heated tip, over a length of 100 µm. The gradient is then 2.00 K/µm, with $x$ pointing towards the tip. The gas is free of shear at the surface.

At the middle of the cantilever, where $T$ is 400 K, the steps give:

| Quantity | Value |
|---|---|
| Density $\rho$ | 0.132 kg/m³ |
| Thermal speed $v_0$ | 389 m/s |
| Coefficient $A$ | −0.00583 |
| Mended creep velocity | 0.567 m/s, towards the hot tip |
| Velocity from the wrong attempt | −0.567 m/s, towards the clamped end |
| Error, wrong minus mended | −1.13 m/s |

The magnitude of $A$ is below one hundredth, so the heat-flow correction is small for molecules of ordinary thermal speed, in keeping with premise 4.

The error is twice the creep velocity itself, since a reversed sign misses by the distance from $-u$ to $+u$. No change of pressure or gradient reduces this ratio within the model, because both velocities scale in the same way.

The product $\rho T=mp/k$ is uniform along the surface. With uniform viscosity and gradient, the creep velocity is therefore the same from the clamped end to the tip. A point moving with the gas at the surface covers the length of the cantilever in 0.176 ms. In the mended result it starts at the clamped end and arrives at the hot tip. In the wrong one it makes the opposite journey in the same time.

The symptom of Comment 6 can be given a size as well. For an assumed $\sigma$ of 0.8, the wrong velocity would leave the wall with a tangential stress of −13.2 Pa, the minus sign meaning a push towards the clamped end. The shear-free gas supplies none. With the mended velocity the two contributions to the wall stress cancel.